\section*{Why ZnO–alumina supercycles can fall short of the rule of mixtures}

\section{A film that is thinner than its recipe}

Aluminium-doped zinc oxide can be grown by atomic layer deposition from two simpler recipes. A zinc oxide cycle exposes the surface to diethylzinc and then to water. An alumina cycle uses trimethylaluminium, written TMA below, and then water. A supercycle consists of $n$ zinc oxide cycles followed by $m$ alumina cycles, and it is repeated until the film is thick enough.

If each cycle added what it adds in the growth of its own pure oxide, the thickness per supercycle would follow the rule of mixtures,
\begin{equation}
t_{\rm mix}=n g_Z+m g_A ,
\end{equation}
where $g_Z$ and $g_A$ are the steady growths per cycle of pure zinc oxide and pure alumina. The actual film can be thinner. Two causes suggest themselves. After a switch of material, the next precursor meets a surface with a different density of hydroxyl groups, to which it binds. In addition, TMA can remove zinc that has already been deposited.

Neither cause guarantees a thinner film. A surface poor in hydroxyls after alumina slows the zinc oxide, but the hydroxyl-rich surface after zinc oxide speeds the alumina. Removed zinc is partly replaced by aluminium. The sign of the result therefore has to be found by counting atoms.

\section{What one dose deposits}

Let $v_Z$ be the volume per ZnO unit and $v_A$ the volume per AlO$_{1.5}$ unit. I assume that these volumes add in the mixed film. If a supercycle leaves $N_Z$ zinc and $N_A$ aluminium atoms per unit area, its thickness is
\begin{equation}
t=N_Zv_Z+N_Av_A .
\label{thickness}
\end{equation}
Oxygen needs no separate term, because the water doses complete both oxides.

Consider a diethylzinc dose that adsorbs $w$ zinc atoms per area and so brings $2w$ ethyl groups. Some ethyls combine with surface hydrogen and leave as ethane, one for each hydroxyl consumed. The others stay until crowding stops adsorption. Let the dose saturate, let all $h$ hydroxyls per area react, and let the final ethyl density $E$ be the same on both oxides. Then
\begin{equation}
2w=E+h,\qquad w=\frac{E+h}{2}.
\label{zincdose}
\end{equation}
One missing hydroxyl costs half a zinc atom.

In a TMA dose that adsorbs $u$ aluminium atoms per area, $3u$ methyl groups arrive. Of these, $h$ leave as methane and $M$ remain at saturation. If the dose also removes $x'$ zinc atoms per area as dimethylzinc, Zn(CH$_3$)$_2$, these carry away $2x'$ methyls. Hence
\begin{equation}
3u=M+h+2x',\qquad u=\frac{M+h+2x'}{3}.
\label{aldose}
\end{equation}
Each zinc atom that leaves takes two methyls with it and makes room for two thirds of an aluminium atom. The complete reaction has the same ratio:
\begin{equation}
2\,{\rm Al(CH_3)_3}+3\,{\rm ZnO}\longrightarrow
{\rm Al_2O_3}+3\,{\rm Zn(CH_3)_2}.
\end{equation}
The oxygen stays behind and the metal is exchanged. The net volume lost per removed zinc atom is thus $v_Z-2v_A/3$, and not $v_Z$.

The exchange is plausible if aluminium gains more than zinc loses when a methyl and a hydroxyl change places. A small molecular model of this step is
\begin{equation}
{\rm H_2AlCH_3+HZnOH\longrightarrow H_2AlOH+HZnCH_3}.
\end{equation}
I computed its electronic energy in the def2-SVP basis. In each molecule the metal--ligand distance was placed at the minimum of a parabola through three Hartree--Fock energies, with the other bond lengths and the angles held at reasonable fixed values. The reaction energy is $-0.84$~eV in Hartree--Fock theory and $-0.96$~eV with second-order M{\o}ller--Plesset correlation. These values are not converged in the basis: with def2-TZVP at a similar geometry they become about $-0.82$ and $-0.87$~eV, so the correlated value moves by about 0.1~eV while the sign stays. The thermal energy $k_BT$ at 450~K is 0.039~eV. The calculation supports the direction of the exchange. It leaves out the oxide lattice, vibrations and entropy, and it gives neither a surface barrier nor the amount of zinc removed.

\section{How the surface remembers the previous oxide}

Let $y$ be the fraction of the surface that behaves as alumina just before a metal dose. The rest, $1-y$, behaves as zinc oxide. After water, the two pure surfaces carry $h_Z$ and $h_A$ hydroxyls per area. With $D=h_Z-h_A$, the mixed surface has
\begin{equation}
h=(1-y)h_Z+yh_A=h_Z-Dy=h_A+D(1-y).
\label{hydroxyl}
\end{equation}
The last two forms measure the departure from pure zinc oxide and from pure alumina.

I assume that each zinc oxide cycle renews a randomly chosen fraction $c_Z$ of the surface, and each alumina cycle a fraction $c_A$. Alumina-type surface survives a zinc oxide cycle with probability $r_Z=1-c_Z$, and zinc-oxide-type surface survives an alumina cycle with probability $r_A=1-c_A$. The two cycles therefore act as
\begin{equation}
y\to r_Zy,\qquad 1-y\to r_A(1-y).
\label{memory}
\end{equation}
Zinc can be removed where zinc oxide is exposed, so I set $x'=x(1-y)$, where $x$ is the removal by one TMA dose on a pure zinc oxide surface. Any effect of the removal on the later surface type is taken to be included in $c_A$.

After many supercycles the surface repeats itself. Let $y_0$ be the alumina-type fraction at the start of the zinc oxide block and $y_1$ the fraction at its end. With $a=r_Z^n$ and $b=r_A^m$, equation~(\ref{memory}) gives
\begin{equation}
y_1=ay_0,\qquad 1-y_0=b(1-y_1).
\end{equation}
Substituting the first relation into the second gives $1-y_0=b-aby_0$, so that
\begin{equation}
y_0=\frac{1-b}{1-ab}.
\end{equation}
The fraction of surface that changes type in each block is
\begin{equation}
J=y_0-y_1=(1-a)y_0
=\frac{(1-r_Z^n)(1-r_A^m)}{1-r_Z^nr_A^m}.
\label{J}
\end{equation}
For renewal fractions between zero and one, $J$ is positive and less than one. The periodic state is reached from any start, because one supercycle multiplies a deviation in $y$ by $ab<1$.

The deposited amounts depend on sums over the doses. During the zinc oxide block $y$ takes the values $y_0,r_Zy_0,\ldots,r_Z^{n-1}y_0$, and the geometric sum is
\begin{equation}
\sum_{\rm ZnO}y=y_0\frac{1-r_Z^n}{1-r_Z}=\frac{J}{c_Z}.
\label{sumZ}
\end{equation}
During the alumina block $1-y$ starts at $1-y_1$ and shrinks by $r_A$ in each cycle:
\begin{equation}
\sum_{\rm Al_2O_3}(1-y)=(1-y_1)\frac{1-r_A^m}{1-r_A}
=\frac{(1-y_1)-(1-y_0)}{c_A}=\frac{J}{c_A}.
\label{sumA}
\end{equation}
The second step uses $(1-y_1)r_A^m=1-y_0$. The same $J$ appears in both sums because the surface converted to zinc oxide in one block must be converted back in the other.

\section{The thickness deficit and its sign}

In pure growth a zinc oxide cycle deposits $(E+h_Z)/2$ zinc atoms per area, and an alumina cycle deposits $(M+h_A)/3$ aluminium atoms. By equations~(\ref{zincdose}) and~(\ref{hydroxyl}), a zinc dose in the supercycle falls short of its pure value by $Dy/2$. Adding the zinc removed by TMA gives the total zinc loss per supercycle,
\begin{equation}
\Delta N_Z=\frac D2\sum_{\rm ZnO}y+x\sum_{\rm Al_2O_3}(1-y)
=J\left(\frac{D}{2c_Z}+\frac{x}{c_A}\right).
\label{zincloss}
\end{equation}
By equations~(\ref{aldose}) and~(\ref{hydroxyl}), an aluminium dose exceeds its pure value by $(D+2x)(1-y)/3$. The total aluminium gain is
\begin{equation}
\Delta N_A=J\,\frac{D+2x}{3c_A}.
\label{algain}
\end{equation}
The deficit $\Delta=t_{\rm mix}-t$ is $v_Z\Delta N_Z-v_A\Delta N_A$. Collecting the terms in $D$ and in $x$ gives
\begin{equation}
\Delta=J\left\{D\left[\frac{v_Z}{2c_Z}-\frac{v_A}{3c_A}\right]
+\frac{x}{c_A}\left[v_Z-\frac{2v_A}{3}\right]\right\}.
\label{deficit}
\end{equation}
A positive $\Delta$ means a film thinner than the rule of mixtures. Since $J>0$, the sign belongs to the brace, which does not contain $n$ or $m$. Within this model, changing the block lengths changes the size of the deficit but cannot turn it into an excess.

For $D>0$, the hydroxyl part thins the film when $v_Z/(2c_Z)>v_A/(3c_A)$. Multiplication by $2c_A/v_Z$ turns this into
\begin{equation}
\frac{c_A}{c_Z}>\frac{2v_A}{3v_Z}.
\label{condition}
\end{equation}
The zinc oxide must recover slowly enough after alumina, compared with the recovery of alumina after zinc oxide. A slow recovery spreads the loss over many zinc doses, while a fast alumina recovery cuts short the compensating gain. If alumina carries more hydroxyls than zinc oxide, $D$ is negative and the criterion for thinning is reversed.

The removal part thins the film when $2v_A/(3v_Z)<1$. The same volume ratio thus governs both causes. It compares the volume of aluminium oxide formed in the exchange with the volume of zinc oxide consumed.

Two limits show the role of block length. When both blocks are long, $J\to1$ and the deficit per supercycle approaches the value of the brace. Each pair of switches then has a fixed cost, whose share of the thickness fades as the blocks grow. For a single alumina cycle between very long zinc oxide blocks, $r_Z^n\to0$ and $J\to1-r_A=c_A$, because one cycle cannot convert the whole surface.

\section{A supercycle with four zinc oxide cycles and one alumina cycle}

Take round parameters for a thermal process near 450~K. The film densities are 5.6~g/cm$^3$ for zinc oxide and 3.0~g/cm$^3$ for alumina. Dividing the molar masses by density and Avogadro's number gives $v_Z=0.02413$~nm$^3$ and $v_A=0.02822$~nm$^3$. The ligand densities are $E=M=5$~nm$^{-2}$, and the hydroxyl densities are $h_Z=11$ and $h_A=7$~nm$^{-2}$, so $D=4$~nm$^{-2}$. Pure growth then deposits $(5+11)/2=8$ zinc or $(5+7)/3=4$ aluminium atoms per nm$^2$ and cycle. The growths are $g_Z=0.193$~nm and $g_A=0.113$~nm.

For the memory and the removal I choose $c_Z=0.4$, $c_A=0.6$ and $x=3$~nm$^{-2}$. With $n=4$ and $m=1$,
\begin{equation}
J=\frac{(1-0.6^4)(1-0.4)}{1-0.6^4\times0.4}=0.551 .
\end{equation}
The four zinc doses deposit 6.73, 7.24, 7.54 and 7.73 atoms per nm$^2$. Growth is still recovering towards 8 when the next alumina cycle arrives.

The hydroxyl change costs $JD/(2c_Z)=2.75$ zinc atoms per nm$^2$ and adds $JD/(3c_A)=1.22$ aluminium atoms. Zinc removal costs $Jx/c_A=2.75$ zinc atoms and adds two thirds of that number, 1.84 aluminium atoms. The equality of the two zinc losses is an accident of the chosen parameters. In thickness the two causes contribute
\begin{align}
\Delta_{\rm OH}&=2.754\times0.02413-1.224\times0.02822=0.032~{\rm nm},\\
\Delta_{\rm ex}&=2.754\times0.02413-1.836\times0.02822=0.015~{\rm nm}.
\end{align}
The rule of mixtures gives 0.885~nm per supercycle. The deficit is 0.047~nm, or 0.47~{\AA}, which leaves 0.838~nm. The film is 5.3\% thinner than the rule predicts.

With the other parameters held fixed, a 1:1 supercycle has a deficit of 0.027~nm, which is 8.7\% of its rule-of-mixtures thickness. A 19:1 supercycle has a larger deficit, 0.051~nm, but this is a mere 1.3\% of its thickness. The absolute deficit has nearly reached its limit for a single alumina cycle, while the zinc oxide block has kept growing.

The composition changes much more than the thickness. The rule of mixtures predicts $4/(4+32)=11.1\%$ aluminium among the metal atoms. The supercycle contains $4+1.22+1.84=7.06$ aluminium and $32-2.75-2.75=26.5$ zinc atoms per nm$^2$, which makes 21.0\%. Zinc losses and aluminium gains partly compensate each other in volume, but they both push the composition towards aluminium. With a sufficiently negative $D$ the shift would go the other way. A thickness close to the rule of mixtures is therefore no evidence that the doping follows it.

A mass measurement also gives a different picture of the exchange. When one ZnO unit is replaced by two thirds of an AlO$_{1.5}$ unit, the film loses 22\% of the volume of the ZnO unit but 58\% of its mass. A microbalance reading converted to thickness at the density of zinc oxide would exaggerate the thinning due to this cause.

\section{Where the explanation can fail}

The renewal fractions decide the hydroxyl part. For the densities above, condition~(\ref{condition}) requires $c_A/c_Z>0.78$, and the example has 1.5. Suppose instead that renewal is set by the number of metal atoms deposited in pure growth on a surface with 11 sites per nm$^2$. Then $c_Z=8/11=0.73$ and $c_A=4/11=0.36$, and their ratio of 0.5 violates the condition. For the same 4:1 supercycle, the hydroxyl change now thickens the film by 0.0135~nm. Zinc removal thins it by 0.0159~nm, and a deficit of about 0.002~nm is left. A lower hydroxyl density after alumina is thus not a sufficient explanation. The rates of recovery after both switches matter as well.

Diethylzinc may also be unable to use all the hydroxyls that TMA can use. If it reacts with half of those on alumina, while $E$ and the other parameters stay fixed, the contrast in the zinc term of equation~(\ref{deficit}) becomes $11-3.5=7.5$~nm$^{-2}$. The contrast in the aluminium term remains 4~nm$^{-2}$. The deficit rises from 0.047 to 0.105~nm. What counts for each precursor is the density of hydroxyls it can use.

The refilling by aluminium is another assumption. If the methyl groups carried off with the zinc were not replaced by further adsorption, the 1.84 extra aluminium atoms per nm$^2$ would be absent and the deficit would be 0.098~nm. This is a bound that the example cannot quite reach. The removed zinc needs 5.5 methyls per nm$^2$, and only 5 remain once all hydroxyls have reacted. With every hydroxyl consumed and no methyl left, the deficit is 0.094~nm. A small change of the alumina density matters less. An alumina density of 2.8~g/cm$^3$ lowers the deficit to 0.040~nm. Below 2.34~g/cm$^3$, with the zinc oxide density held fixed, the exchange would thicken the film, because $2v_A/3$ would exceed $v_Z$. Finally, each 1\% departure from additive volumes changes the thickness by 0.008~nm, about a sixth of the deficit, and the departure need not be that small. If the aluminium took the volume it has in spinel ZnAl$_2$O$_4$, about 0.021~nm$^3$ per AlO$_{1.5}$, the deficit would be 0.098~nm. If it sat on zinc sites of the wurtzite lattice with one zinc vacancy per two aluminium atoms, the volume would be $1.5v_Z$ and the film would be 0.010~nm thicker than the rule of mixtures. The sign itself thus depends on how the aluminium is built in.

Set beside real growth from diethylzinc, TMA and water, the pure growths of roughly 0.2 and 0.1~nm per cycle are ordinary. The values of $x$, $c_Z$ and $c_A$ are much less certain and depend on temperature, exposure and surface structure. The choice $x=3$~nm$^{-2}$ is a strong removal, equal to three eighths of the zinc deposited by one pure cycle. Real surfaces can break the assumptions of equally usable hydroxyls and complete refilling, and the strong departures taken above, half of the alumina hydroxyls unusable or almost no refilling, each roughly double the calculated deficit. A real zinc oxide film can also be polycrystalline, and the model omits roughness and changes of grain growth caused by the alumina. The 5.3\% is therefore an illustration of size and not a prediction for a particular reactor.

The model does indicate which measurements separate the causes. Thickness and composition together give $\Delta N_Z$ and $\Delta N_A$ through equation~(\ref{thickness}), provided that the volumes add and that $v_Z$, $v_A$ and the pure growths are known. For a single recipe these two numbers still mix hydroxyl change with zinc removal. Within the model, a series of recipes with different $n$ and $m$ fixes $c_Z$ and $c_A$ through $J$, and then $D$ and $x$ unless $c_Z=c_A$. Detection of dimethylzinc during the TMA dose would identify the removal directly, and the separate uptakes of zinc and aluminium in successive cycles after each switch would show how fast the surface recovers. The net mass gained in an alumina cycle may hide this recovery, because the mass of the removed zinc can cancel that of the extra aluminium. With the other parameters of the example this happens near $x=1$~nm$^{-2}$. At $x=3$~nm$^{-2}$ the removal dominates, and the alumina cycle gains about 60\% of the mass of a pure cycle. A thinner film by itself cannot distinguish slow zinc oxide recovery from zinc removal.
